# A failing check and its repair

Subject: Thiele modulus for half the surface concentration at a slab's centre.

```python
"""Half-concentration condition in a porous slab fed equally from both faces.

Result under test: for a first-order wall reaction the centre has half the
face concentration when phi = L*sqrt(k_v/D_e) = ln(2 + sqrt(3)).
L: half thickness; k_v: loss rate per volume of slab and concentration;
D_e: effective diffusivity; u: concentration / face value; xi: x/L.
The example is SiC infiltration from methyltrichlorosilane (MTS) in hydrogen,
with rough typical inputs. Internal units are SI.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_bvp, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import j0, j1


def slab_profile(phi, radius=None, conductance=None, biot=None, cells=400):
    """Finite-volume u(xi); radius and conductance are relative to fresh pores."""
    if radius is None:
        radius = np.ones(cells + 1)
        conductance = np.ones(cells + 1)
    n = len(radius) - 1
    h = 1.0 / n
    link = 0.5 * (conductance[1:] + conductance[:-1]) / h
    sink = phi**2 * radius * h
    sink[0] *= 0.5
    sink[-1] *= 0.5
    band = np.zeros((3, n + 1))
    band[1] = sink
    band[1, :-1] += link
    band[1, 1:] += link
    band[0, 1:] = -link
    band[2, :-1] = -link
    rhs = np.zeros(n + 1)
    if biot is None:
        band[1, -1] = 1.0
        band[2, -2] = 0.0
        rhs[-1] = 1.0
    else:
        band[1, -1] += biot
        rhs[-1] = biot
    return solve_banded((1, 1), band, rhs)


def half_modulus(rate):
    """Modulus giving u(0)=1/2 for scaled rate(u), from the first integral."""
    def integrand(s):
        consumed = quad(rate, 0.5, 0.5 + s * s)[0]
        return 2 * s / np.sqrt(2 * consumed)
    return quad(integrand, 0, np.sqrt(0.5))[0]


def centre_from_bvp(phi, rate, beta=0.0):
    """Centre value from coupled concentration u and temperature theta=T/T_face."""
    def equations(xi, y):
        loss = phi**2 * rate(y[0], y[2])
        return np.vstack([y[1], loss, y[3], -beta * loss])

    def boundary(a, b):
        return np.array([a[1], a[3], b[0] - 1, b[2] - 1])

    xi = np.linspace(0, 1, 41)
    guess = np.vstack([0.5 + 0.5 * xi**2, xi, np.ones(41), np.zeros(41)])
    answer = solve_bvp(equations, boundary, xi, guess, tol=1e-8, max_nodes=20000)
    assert answer.success
    return answer.sol(0.0)[0]


# ---- the half condition and the mean rate, without the cosh solution
phi_half = np.log(2 + np.sqrt(3))
phi_numeric = brentq(lambda p: slab_profile(p)[0] - 0.5, 0.1, 5)
assert abs(phi_numeric - phi_half) < 1e-5
u_half = slab_profile(phi_half)
xi_grid = np.linspace(0, 1, len(u_half))
exact_shape = np.cosh(phi_half * xi_grid) / np.cosh(phi_half)
assert np.max(np.abs(u_half - exact_shape)) < 1e-5
mean_numeric = np.sum(0.5 * (u_half[1:] + u_half[:-1])) / (len(u_half) - 1)
mean_rate = np.tanh(phi_half) / phi_half
assert abs(mean_numeric - mean_rate) < 1e-5

# ---- other reaction orders
phi_zero = half_modulus(lambda u: 1.0)
phi_first = half_modulus(lambda u: u)
phi_second = half_modulus(lambda u: u * u)
assert abs(phi_zero - 1) < 1e-7
assert abs(phi_first - phi_half) < 1e-7
assert abs(centre_from_bvp(phi_second, lambda u, th: u * u) - 0.5) < 1e-6

# ---- Knudsen diffusivity: cosine emission in a long cylinder of unit radius
# alpha: angle to the axis; psi: angle to the inward normal in the cross-section
mean_square_step = dblquad(
    lambda psi, alpha: 4 * np.cos(psi)**3 * np.cos(alpha)**2 / np.pi,
    0, np.pi, -np.pi / 2, np.pi / 2)[0]
mean_chord = dblquad(
    lambda psi, alpha: 2 * np.cos(psi)**2 * np.sin(alpha) / np.pi,
    0, np.pi, -np.pi / 2, np.pi / 2)[0]
assert abs(mean_square_step / (2 * mean_chord) - 2 / 3) < 1e-8

# ---- wall loss replaced by a uniform loss: exact radial mode of one pore
wall_test = 0.02
mode = brentq(lambda m: m * j1(m) / j0(m) - wall_test, 1e-6, 2.3, xtol=1e-14)
assert abs(mode**2 / (2 * wall_test) - (1 - wall_test / 4)) < 5e-5

# ---- worked example: rough inputs
temperature = 1300.0
pressure_total, pressure_mts = 80 * const.torr, 4 * const.torr
pore_radius, porosity, tortuosity = 10e-6, 0.5, 3.0
growth = 0.5e-6 / 3600
density_sic = 3200.0
d_molecular = 40e-4
mass_mts = (12.011 + 3 * 1.008 + 28.085 + 3 * 35.45) * const.atomic_mass
mass_hcl = (1.008 + 35.45) * const.atomic_mass
mass_sic = (28.085 + 12.011) * const.atomic_mass
kt = const.k * temperature
c_face = pressure_mts / kt
speed = np.sqrt(8 * kt / (np.pi * mass_mts))
d_knudsen = 2 / 3 * pore_radius * speed
d_pore = 1 / (1 / d_molecular + 1 / d_knudsen)
d_eff = porosity * d_pore / tortuosity
k_surface = growth * density_sic / mass_sic / c_face
area_density = 2 * porosity / pore_radius
k_volume = area_density * k_surface
decay_length = np.sqrt(d_eff / k_volume)
half_thickness = phi_half * decay_length

# march in metres from a half-filled centre to the predicted face
march = solve_ivp(lambda x, y: [y[1], k_volume / d_eff * y[0]],
                  (0, half_thickness), [0.5, 0.0], rtol=1e-10, atol=1e-12)
assert abs(march.y[0, -1] - 1) < 1e-7
short_form = np.sqrt(pore_radius * d_pore / (2 * tortuosity * k_surface))
assert abs(short_form / decay_length - 1) < 1e-12

# ---- gas film outside the face
film = 5e-3
biot = d_molecular / film * half_thickness / d_eff
face_over_gas = 1 / (1 + phi_half * np.tanh(phi_half) / biot)
assert abs(slab_profile(phi_half, biot=biot)[-1] - face_over_gas) < 1e-5

# ---- reaction cooling (endothermic) and slowing by the HCl product
heat, activation, conductivity = 2 * const.e, 2 * const.e, 1.0
beta = -heat * d_eff * c_face / (conductivity * temperature)
gamma = activation / kt


def hot_rate(u, theta):
    return u * np.exp(gamma * (1 - 1 / theta))


phi_heat = half_modulus(lambda u: hot_rate(u, 1 + beta * (1 - u)))
assert abs(centre_from_bvp(phi_heat, hot_rate, beta) - 0.5) < 1e-6
assert phi_heat > phi_half
inhibition = 0.5
centre_loss = 1 - 1 / (1 + inhibition * 0.5)
phi_hcl = half_modulus(lambda u: u / (1 + inhibition * (1 - u)))
assert abs(centre_from_bvp(
    phi_hcl, lambda u, th: u / (1 + inhibition * (1 - u))) - 0.5) < 1e-6

# ---- HCl drag (upper estimate), pressure rise, temperature error, time scales
fraction = pressure_mts / pressure_total
drag_ratio = 5.0  # MTS diffusivity in hydrogen over that in HCl, rough
d_dragged = 1 / ((1 + 3 * fraction * drag_ratio) / d_molecular + 1 / d_knudsen)
drag_change = np.sqrt(d_dragged / d_pore) - 1
pressure_rise = ((3 * np.sqrt(mass_hcl / mass_mts) - 1)
                 * d_pore / d_knudsen * fraction / 2)
rate_10k = np.exp(activation / const.k * (1 / temperature - 1 / (temperature + 10)))
length_10k = rate_10k**-0.5 - 1
gas_time = porosity * half_thickness**2 / d_eff
closure_time = pore_radius / growth
wall_number = k_surface * pore_radius / d_pore
assert wall_number < 1e-3 and gas_time < 1e-3 * closure_time


# ---- narrowing pores, followed until the face radius is 5 % of its start
def narrow(cells, steps):
    radius = np.ones(cells + 1)
    dt = 0.95 / steps
    centre_history = []

    def concentration(r):
        diffusivity = 1 / (d_pore / d_molecular + d_pore / d_knudsen / r)
        return slab_profile(phi_half, r, r**2 * diffusivity)

    for _ in range(steps):
        now = concentration(radius)
        centre_history.append(now[0])
        middle = radius - 0.5 * dt * now
        radius = radius - dt * concentration(middle)
    centre_history.append(concentration(radius)[0])
    mean_area = np.sum(0.5 * (radius[1:]**2 + radius[:-1]**2)) / cells
    return radius, np.array(centre_history), mean_area


radius_end, centre_u, mean_area = narrow(400, 400)
radius_coarse, centre_coarse, area_coarse = narrow(200, 200)
assert abs(radius_end[-1] - 0.05) < 1e-9
assert abs(radius_end[0] / radius_coarse[0] - 1) < 0.01
assert abs(centre_u[-1] / centre_coarse[-1] - 1) < 0.03
assert abs(mean_area / area_coarse - 1) < 0.01
assert np.all(np.diff(centre_u) < 0) and radius_end[0] > 0.5


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("half modulus, formula", phi_half, digits=7)
show("half modulus, finite volumes", phi_numeric, digits=7)
show("same condition on full thickness", 2 * phi_half, digits=5)
show("mean rate / face rate", mean_rate)
show("half modulus, zero order", phi_zero)
show("half modulus, second order", phi_second)
show("input temperature", temperature, "K")
show("input total pressure", pressure_total / const.torr, "Torr")
show("input MTS pressure", pressure_mts / const.torr, "Torr")
show("input pore radius", pore_radius * 1e6, "um")
show("input porosity", porosity)
show("input tortuosity", tortuosity)
show("input face growth rate", growth * 3.6e9, "um/h")
show("input SiC density", density_sic / 1000, "g/cm3")
show("input molecular diffusivity", d_molecular * 1e4, "cm2/s")
show("MTS concentration at face", c_face * 1e-6, "1/cm3")
show("mean MTS speed", speed, "m/s")
show("Knudsen diffusivity", d_knudsen * 1e4, "cm2/s")
show("combined pore diffusivity", d_pore * 1e4, "cm2/s")
show("effective diffusivity", d_eff * 1e4, "cm2/s")
show("surface rate constant", k_surface * 100, "cm/s")
show("reaction probability per wall hit", 4 * k_surface / speed)
show("pore area per slab volume", area_density / 100, "1/cm")
show("volume rate constant", k_volume, "1/s")
show("decay length sqrt(D_e/k_v)", decay_length * 1000, "mm")
show("half thickness", half_thickness * 1000, "mm")
show("full thickness", 2 * half_thickness * 1000, "mm")
show("full thickness, converted", 2 * half_thickness * 1e10, "angstrom")
show("wall number k_s r/D", wall_number)
show("input gas film thickness", film * 1000, "mm")
show("Biot number", biot)
show("face / distant gas concentration", face_over_gas)
show("input heat absorbed per MTS", heat / const.e, "eV")
show("input activation energy", activation / const.e, "eV")
show("input preform conductivity", conductivity, "W/(m K)")
show("centre temperature change", beta * temperature / 2, "K", 3)
show("half modulus with cooling", phi_heat)
show("assumed HCl loss of rate constant at centre", 100 * centre_loss, "%")
show("half modulus with HCl slowing", phi_hcl)
show("input diffusivity ratio, H2 over HCl", drag_ratio)
show("thickness change, HCl drag, upper estimate", 100 * drag_change, "%", 3)
show("centre pressure rise, no viscous flow", 100 * pressure_rise, "%", 2)
show("thickness change for +10 K in rate", 100 * length_10k, "%", 3)
show("gas diffusion time scale, upper estimate of settling", gas_time, "s", 3)
show("face pore closure time", closure_time / 3600, "h")
show("narrowing: final face radius / start", radius_end[-1], digits=3)
show("narrowing: final centre radius / start", radius_end[0], digits=3)
show("narrowing: final centre concentration / face", centre_u[-1], digits=2)
show("narrowing: centre porosity left", 100 * porosity * radius_end[0]**2, "%", 3)
show("narrowing: mean porosity left", 100 * porosity * mean_area, "%", 3)
print("done: every assertion held")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 198, in <module>
    assert abs(centre_u[-1] / centre_coarse[-1] - 1) < 0.03
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The failed test compares two grids for the centre concentration when the face pores have shrunk to 5 % of their first radius. By then most of the concentration drop lies near the pore mouth, about 84 % of it in the outer 5 % of the half thickness, and the evenly spaced cells and equal time steps of the first program were too coarse there. The narrowing calculation now uses cells crowded towards the face and time steps proportional to the remaining face radius, and it compares 800 cells and steps with 400 in place of 400 with 200. The physics, the 5 % end point, the tested quantities and all tolerances are unchanged.

Diff:

```diff
@@ -15,23 +15,24 @@
 from scipy.special import j0, j1
 
-
-def slab_profile(phi, radius=None, conductance=None, biot=None, cells=400):
+EVEN_GRID = np.linspace(0, 1, 401)
+
+
+def slab_profile(phi, grid=EVEN_GRID, radius=None, conductance=None, biot=None):
     """Finite-volume u(xi); radius and conductance are relative to fresh pores."""
     if radius is None:
-        radius = np.ones(cells + 1)
-        conductance = np.ones(cells + 1)
-    n = len(radius) - 1
-    h = 1.0 / n
-    link = 0.5 * (conductance[1:] + conductance[:-1]) / h
-    sink = phi**2 * radius * h
-    sink[0] *= 0.5
-    sink[-1] *= 0.5
-    band = np.zeros((3, n + 1))
-    band[1] = sink
+        radius = np.ones(len(grid))
+        conductance = np.ones(len(grid))
+    width = np.diff(grid)
+    link = 0.5 * (conductance[1:] + conductance[:-1]) / width
+    volume = np.zeros(len(grid))
+    volume[:-1] += 0.5 * width
+    volume[1:] += 0.5 * width
+    band = np.zeros((3, len(grid)))
+    band[1] = phi**2 * radius * volume
     band[1, :-1] += link
     band[1, 1:] += link
     band[0, 1:] = -link
     band[2, :-1] = -link
-    rhs = np.zeros(n + 1)
+    rhs = np.zeros(len(grid))
     if biot is None:
         band[1, -1] = 1.0
@@ -73,8 +74,7 @@
 assert abs(phi_numeric - phi_half) < 1e-5
 u_half = slab_profile(phi_half)
-xi_grid = np.linspace(0, 1, len(u_half))
-exact_shape = np.cosh(phi_half * xi_grid) / np.cosh(phi_half)
+exact_shape = np.cosh(phi_half * EVEN_GRID) / np.cosh(phi_half)
 assert np.max(np.abs(u_half - exact_shape)) < 1e-5
-mean_numeric = np.sum(0.5 * (u_half[1:] + u_half[:-1])) / (len(u_half) - 1)
+mean_numeric = np.sum(0.5 * (u_half[1:] + u_half[:-1]) * np.diff(EVEN_GRID))
 mean_rate = np.tanh(phi_half) / phi_half
 assert abs(mean_numeric - mean_rate) < 1e-5
@@ -174,13 +174,15 @@
 # ---- narrowing pores, followed until the face radius is 5 % of its start
 def narrow(cells, steps):
+    """Cells crowd towards the face; time steps shrink with the face radius."""
+    grid = 1 - (1 - np.linspace(0, 1, cells + 1))**2
+    face_radius = 0.05**(np.arange(steps + 1) / steps)
     radius = np.ones(cells + 1)
-    dt = 0.95 / steps
     centre_history = []
 
     def concentration(r):
         diffusivity = 1 / (d_pore / d_molecular + d_pore / d_knudsen / r)
-        return slab_profile(phi_half, r, r**2 * diffusivity)
-
-    for _ in range(steps):
+        return slab_profile(phi_half, grid, r, r**2 * diffusivity)
+
+    for dt in -np.diff(face_radius):
         now = concentration(radius)
         centre_history.append(now[0])
@@ -188,10 +190,11 @@
         radius = radius - dt * concentration(middle)
     centre_history.append(concentration(radius)[0])
-    mean_area = np.sum(0.5 * (radius[1:]**2 + radius[:-1]**2)) / cells
+    area = radius**2
+    mean_area = np.sum(0.5 * (area[1:] + area[:-1]) * np.diff(grid))
     return radius, np.array(centre_history), mean_area
 
 
-radius_end, centre_u, mean_area = narrow(400, 400)
-radius_coarse, centre_coarse, area_coarse = narrow(200, 200)
+radius_end, centre_u, mean_area = narrow(800, 800)
+radius_coarse, centre_coarse, area_coarse = narrow(400, 400)
 assert abs(radius_end[-1] - 0.05) < 1e-9
 assert abs(radius_end[0] / radius_coarse[0] - 1) < 0.01
```

The mended program passes:

```
half modulus, formula: 1.316958
half modulus, finite volumes: 1.316958
same condition on full thickness: 2.6339
mean rate / face rate: 0.6576
half modulus, zero order: 1
half modulus, second order: 1.734
input temperature: 1300 K
input total pressure: 80 Torr
input MTS pressure: 4 Torr
input pore radius: 10 um
input porosity: 0.5
input tortuosity: 3
input face growth rate: 0.5 um/h
input SiC density: 3.2 g/cm3
input molecular diffusivity: 40 cm2/s
MTS concentration at face: 2.971e+16 1/cm3
mean MTS speed: 429.1 m/s
Knudsen diffusivity: 28.61 cm2/s
combined pore diffusivity: 16.68 cm2/s
effective diffusivity: 2.78 cm2/s
surface rate constant: 0.02247 cm/s
reaction probability per wall hit: 2.094e-06
pore area per slab volume: 1000 1/cm
volume rate constant: 22.47 1/s
decay length sqrt(D_e/k_v): 3.518 mm
half thickness: 4.633 mm
full thickness: 9.265 mm
full thickness, converted: 9.265e+07 angstrom
wall number k_s r/D: 1.347e-06
input gas film thickness: 5 mm
Biot number: 13.33
face / distant gas concentration: 0.9212
input heat absorbed per MTS: 2 eV
input activation energy: 2 eV
input preform conductivity: 1 W/(m K)
centre temperature change: -1.32 K
half modulus with cooling: 1.327
assumed HCl loss of rate constant at centre: 20 %
half modulus with HCl slowing: 1.447
input diffusivity ratio, H2 over HCl: 5
thickness change, HCl drag, upper estimate: -12.7 %
centre pressure rise, no viscous flow: 0.7 %
thickness change for +10 K in rate: -6.59 %
gas diffusion time scale, upper estimate of settling: 0.0386 s
face pore closure time: 20 h
narrowing: final face radius / start: 0.05
narrowing: final centre radius / start: 0.734
narrowing: final centre concentration / face: 0.029
narrowing: centre porosity left: 26.9 %
narrowing: mean porosity left: 18.7 %
done: every assertion held
```
